# Choosing the k-Point Mesh for Berry-Phase Calculations in Finite Electric Fields: test program

```python
"""
RESULT UNDER TEST
Minimizing the electric enthalpy per cell
    F = (2/N) sum_k Tr(C_k^+ H_k C_k) + 2 e field X
over orthonormal occupied states C_k gives the polarized state of a
tight-binding insulator. X is the sum of Wannier centres from the discretized
Berry phase, X = -(a/2 pi) Im ln prod_k det S_k, with
S_k = C_k^+ exp(-i b tau) C_(k+b). The induced polarization is
-2 e (X - X0)/volume; its zero-field slope is the linear-response value.

SYMBOLS: a cell length, tau orbital positions, N number of k points,
b = 2 pi/(N a), alpha polarizability per cell, chi susceptibility.
Internal units: eV, nm, V/nm, elementary charge. 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

A = 0.5                                   # cell length, nm
AREA = 0.0625                             # cross-section per chain, nm^2
VOLUME = A * AREA
TAU = np.array([0.0, 0.14, 0.25, 0.375])  # cation, anion, cation, anion
ONSITE = np.array([2.7, -2.7, 2.7, -2.7])
HOP = np.array([1.8, 2.6, 2.2, 2.2])      # bond from site i to site i+1
NOCC = 2
FIELD = 0.2                               # V/nm
E_OVER_EPS0 = sc.e / (sc.epsilon_0 * 1e-9)        # V nm
TO_UC_CM2 = sc.e * 1e6 / 1e-14                    # e/nm^2 to uC/cm^2
rng = np.random.default_rng(7)


def dag(m):
    return np.conj(np.swapaxes(m, -1, -2))


def mesh(n):
    return 2 * np.pi * np.arange(n) / (n * A)


def hamiltonian(k):
    h = np.zeros((len(k), 4, 4), complex)
    h[:, range(4), range(4)] = ONSITE
    for i in range(3):
        h[:, i, i + 1] = h[:, i + 1, i] = HOP[i]
    h[:, 3, 0] = HOP[3] * np.exp(1j * k * A)
    h[:, 0, 3] = np.conj(h[:, 3, 0])
    return h


def overlaps(c):
    b = 2 * np.pi / (len(c) * A)
    d = np.exp(-1j * b * TAU)[None, :, None]
    return dag(c) @ (d * np.roll(c, -1, axis=0)), d, b


def centre_sum(c, reference):
    s, _, _ = overlaps(c)
    x = -A * np.sum(np.angle(np.linalg.det(s))) / (2 * np.pi)
    return x - A * np.round((x - reference) / A)


def enthalpy(c, h, field, reference):
    x = centre_sum(c, reference)
    band = 2 * np.sum(np.conj(c) * (h @ c)).real / len(c)
    return band + 2 * field * x, x


def berry_vector(c):
    s, d, b = overlaps(c)
    forward = d * np.roll(c, -1, axis=0) @ np.linalg.inv(s)
    s_before = np.roll(s, 1, axis=0)
    backward = np.conj(d) * np.roll(c, 1, axis=0) @ np.linalg.inv(dag(s_before))
    return forward - backward, b


def gradient(c, h, field):
    w, b = berry_vector(c)
    hc = h @ c
    return hc - c @ (dag(c) @ hc) + 1j * field / (2 * b) * w


def orthonormal(c):
    u, _, vh = np.linalg.svd(c, full_matrices=False)
    return u @ vh


def random_tangent(c):
    z = rng.normal(size=c.shape) + 1j * rng.normal(size=c.shape)
    return z - c @ (dag(c) @ z)


def scaled_direction(c, h, g):
    ev, uv = np.linalg.eigh(dag(c) @ h @ c)
    q = np.linalg.svd(c, full_matrices=True)[0][:, :, NOCC:]
    ec, uc = np.linalg.eigh(dag(q) @ h @ q)
    denominator = np.maximum(ec[:, :, None] - ev[:, None, :], 1.0)
    amplitude = dag(uc) @ dag(q) @ g @ uv / denominator
    return -q @ uc @ amplitude @ dag(uv)


def minimize(field, n, tol=1e-11, noise=0.0, max_iter=300):
    """Return states, enthalpy, centre sum, residual history, success."""
    h = hamiltonian(mesh(n))
    c = np.linalg.eigh(h)[1][:, :, :NOCC]
    if noise:
        c = orthonormal(c + noise * random_tangent(c))
    f, x = enthalpy(c, h, field, TAU[1] + TAU[3])
    history = []
    for _ in range(max_iter):
        if np.min(np.abs(np.linalg.det(overlaps(c)[0]))) < 0.2:
            return c, f, x, history, False
        g = gradient(c, h, field)
        history.append(np.max(np.abs(g)))
        if history[-1] < tol:
            return c, f, x, history, True
        direction = scaled_direction(c, h, g)
        slope = 4 * np.sum(np.conj(direction) * g).real / n
        step = 1.0
        while True:
            trial = orthonormal(c + step * direction)
            f_new, x_new = enthalpy(trial, h, field, x)
            # the small allowance covers rounding in F
            if f_new <= f + 1e-4 * step * slope + 1e-12:
                break
            step /= 2
            if step < 1e-6:
                return c, f, x, history, False
        c, f, x = trial, f_new, x_new
    return c, f, x, history, False


def alpha_discrete(n):
    e, v = np.linalg.eigh(hamiltonian(mesh(n)))
    w, b = berry_vector(v[:, :, :NOCC])
    m = dag(v[:, :, NOCC:]) @ w / (2 * b)
    return 4 * np.sum(np.abs(m)**2 / (e[:, NOCC:, None] - e[:, None, :NOCC])) / n


def alpha_kubo(n):
    k = mesh(n)
    h = hamiltonian(k)
    e, v = np.linalg.eigh(h)
    dh = np.zeros_like(h)
    dh[:, 3, 0] = 1j * A * h[:, 3, 0]
    dh[:, 0, 3] = np.conj(dh[:, 3, 0])
    velocity = dh - 1j * (TAU[:, None] - TAU[None, :]) * h
    m = dag(v[:, :, NOCC:]) @ velocity @ v[:, :, :NOCC]
    return 4 * np.sum(np.abs(m)**2 / (e[:, NOCC:, None] - e[:, None, :NOCC])**3) / n


def open_chain_sum(field, cells):
    """Sum of <x> over filled orbitals of a finite chain, no Berry phase."""
    x = (A * np.arange(cells)[:, None] + TAU).ravel()
    bonds = np.tile(HOP, cells)[:-1]
    h = np.diag(np.tile(ONSITE, cells) + field * x)
    h += np.diag(bonds, 1) + np.diag(bonds, -1)
    v = np.linalg.eigh(h)[1][:, :NOCC * cells]
    return np.sum(v**2 * x[:, None])


def open_chain_shift(field):
    def induced(cells):
        return open_chain_sum(field, cells) - open_chain_sum(0.0, cells)
    return (induced(18) - induced(12)) / 6


# ---- band gap
bands = np.linalg.eigvalsh(hamiltonian(mesh(400)))
top_v, bottom_c = bands[:, NOCC - 1].max(), bands[:, NOCC].min()
gap = bottom_c - top_v
assert gap > 0

# ---- gradient against finite differences, and gauge invariance
N0 = 20
h0 = hamiltonian(mesh(N0))
c_test = np.linalg.eigh(h0)[1][:, :, :NOCC]
c_test = orthonormal(c_test + 0.1 * random_tangent(c_test))
d_test = random_tangent(c_test)
x_test = centre_sum(c_test, 0.5)
ds = 1e-4
f_plus = enthalpy(orthonormal(c_test + ds * d_test), h0, FIELD, x_test)[0]
f_minus = enthalpy(orthonormal(c_test - ds * d_test), h0, FIELD, x_test)[0]
slope_numeric = (f_plus - f_minus) / (2 * ds)
g_test = gradient(c_test, h0, FIELD)
slope_formula = 4 * np.sum(np.conj(d_test) * g_test).real / N0
assert abs(slope_numeric - slope_formula) < 1e-5 * max(1, abs(slope_formula))
# the Berry part alone, so that the band part cannot hide an error in it
x_plus = centre_sum(orthonormal(c_test + ds * d_test), x_test)
x_minus = centre_sum(orthonormal(c_test - ds * d_test), x_test)
w_test, b0 = berry_vector(c_test)
dx_formula = 2 * np.sum(np.conj(d_test) * 1j * w_test / (2 * b0)).real / N0
dx_numeric = (x_plus - x_minus) / (2 * ds)
assert abs(dx_numeric - dx_formula) < 1e-5 * max(0.1, abs(dx_formula))
z = rng.normal(size=(N0, 2, 2)) + 1j * rng.normal(size=(N0, 2, 2))
rotation = np.linalg.qr(z)[0]
assert abs(centre_sum(c_test @ rotation, x_test) - x_test) < 1e-11
assert np.allclose(gradient(c_test @ rotation, h0, FIELD), g_test @ rotation, atol=1e-10)

# ---- finite-field minimization on three meshes
shift = {}
saved = {}
for n in (10, 20, 40):
    x_zero = minimize(0.0, n)[2]
    for sign in (1, -1):
        result = minimize(sign * FIELD, n)
        assert result[4]
        shift[n, sign] = result[2] - x_zero
        saved[n, sign] = result
c_min, f_min, x_min, history, _ = saved[N0, 1]
c_free, f_free, x_free, _, _ = minimize(0.0, N0)

# ---- the stationary point is a local minimum
for _ in range(20):
    t = random_tangent(c_min)
    moved = enthalpy(orthonormal(c_min + 0.01 * t), h0, FIELD, x_min)[0]
    assert moved > f_min

# ---- linear response at the same mesh, then its continuum limit
small = 0.01
x_up, x_down = minimize(small, N0)[2], minimize(-small, N0)[2]
alpha_field = -2 * (x_up - x_down) / (2 * small)
alpha_n = alpha_discrete(N0)
assert abs(alpha_field / alpha_n - 1) < 1e-5
alpha_inf = alpha_kubo(400)
error40, error80 = alpha_discrete(40) - alpha_inf, alpha_discrete(80) - alpha_inf
order = np.log2(abs(error40 / error80))
assert 1.9 < order < 2.1

# ---- energy balance
df = (minimize(FIELD + 0.02, N0)[1] - minimize(FIELD - 0.02, N0)[1]) / 0.04
assert abs(df - 2 * x_min) < 1e-6
frozen = enthalpy(c_free, h0, FIELD, x_free)[0]
gain = frozen - f_min
assert abs(gain / (0.5 * alpha_n * FIELD**2) - 1) < 0.02

# ---- odd and even response against open chains in real space
def extrapolate(p10, p20, p40):
    first, second = (4 * p20 - p10) / 3, (4 * p40 - p20) / 3
    return (16 * second - first) / 15


odd = extrapolate(*[(shift[n, 1] - shift[n, -1]) / 2 for n in (10, 20, 40)])
even = extrapolate(*[(shift[n, 1] + shift[n, -1]) / 2 for n in (10, 20, 40)])
open_up, open_down = open_chain_shift(FIELD), open_chain_shift(-FIELD)
odd_open, even_open = (open_up - open_down) / 2, (open_up + open_down) / 2
assert abs(odd / odd_open - 1) < 3e-4
assert abs(even / even_open - 1) < 1e-2

# ---- field above which minimization from disturbed states fails, in units of b*gap/e
def loss_ratio(n):
    b = 2 * np.pi / (n * A)
    low, high = 0.4, 2.2
    assert minimize(low * b * gap, n, 1e-6, 0.01)[4]
    assert not minimize(high * b * gap, n, 1e-6, 0.01)[4]
    for _ in range(6):
        mid = (low + high) / 2
        if minimize(mid * b * gap, n, 1e-6, 0.01)[4]:
            low = mid
        else:
            high = mid
    return (low + high) / 2


loss = {n: loss_ratio(n) for n in (12, 24)}
assert all(0.7 < r < 1.6 for r in loss.values())

# ---- size of neglected effects
def decay(energy):
    """Decay constant in the gap from the transfer matrix of one cell."""
    m = np.eye(2)
    for i in range(4):
        m = np.array([[(energy - ONSITE[i]) / HOP[i], -HOP[i - 1] / HOP[i]],
                      [1.0, 0.0]]) @ m
    return np.log(np.max(np.abs(np.linalg.eigvals(m)))) / A


energies = np.linspace(top_v, bottom_c, 801)
kappa = np.array([decay(e) for e in energies])
action = np.sum((kappa[1:] + kappa[:-1]) / 2 * np.diff(energies))
zener_exponent = 2 * action / FIELD
attempt = FIELD * A * sc.e / sc.h
log_zener = np.log10(attempt) - zener_exponent / np.log(10)

BARRIER, MASS = 2.0, 0.2                  # rough electrode barrier and mass
force = FIELD * 1e9 * sc.e
phi = BARRIER * sc.e
width = phi / force
fn_exponent = 2 * width / sc.hbar * quad(
    lambda s: np.sqrt(2 * MASS * sc.m_e * phi * (1 - s)), 0, 1)[0]
fn_prefactor = sc.e * force**2 / (8 * np.pi * sc.h * phi * MASS)
log_fn = np.log10(fn_prefactor * 1e-4) - fn_exponent / np.log(10)

BORN, WAVENUMBER = 5.0, 300.0             # rough polar-mode data
reduced = 178.5 * 32.0 / (178.5 + 32.0) * sc.atomic_mass
omega = 2 * np.pi * sc.c * WAVENUMBER * 100
chi_lattice = (BORN * sc.e)**2 / (sc.epsilon_0 * VOLUME * 1e-27 * reduced * omega**2)
chi_n = alpha_n * E_OVER_EPS0 / VOLUME
chi_inf = alpha_inf * E_OVER_EPS0 / VOLUME
assert chi_inf < 3
chi_lorentz = chi_inf / (1 - chi_inf / 3)
TEMPERATURE = 300.0
log_thermal = -gap * sc.e / (2 * sc.k * TEMPERATURE) / np.log(10)


def polarization(dx):
    return -2 * dx / VOLUME * TO_UC_CM2


print(f"cell length {A} nm, area {AREA} nm^2, volume {VOLUME} nm^3")
print("orbital positions (nm):", TAU)
print("on-site energies (eV):", ONSITE)
print("hoppings (eV):", HOP)
print(f"band gap: {gap:.4f} eV")
print(f"field: {10*FIELD:.2f} MV/cm")
print(f"k points N: {N0}, spacing b: {b0:.4f} 1/nm, N*a: {N0*A:.1f} nm")
print(f"gradient test, slope numeric / formula: {slope_numeric:.7f} / {slope_formula:.7f} eV")
print(f"Berry slope numeric / formula: {dx_numeric:.8f} / {dx_formula:.8f} nm")
for i, r in enumerate(history):
    if i < 12:
        print(f"  iteration {i}: largest residual {r:.2e} eV")
print(f"updates to convergence: {len(history)-1}")
print(f"centre sum at zero field: {x_free:.7f} nm")
print(f"centre sum in field: {x_min:.7f} nm, shift {1e3*(x_min-x_free):.5f} pm")
print(f"enthalpy gain over frozen states: {1e6*gain:.3f} micro-eV")
print(f"half alpha field^2: {1e6*0.5*alpha_n*FIELD**2:.3f} micro-eV")
print(f"alpha, N=20, small field {10*small:.2f} MV/cm: {alpha_field:.8f} e nm^2/V")
print(f"alpha, N=20, linear response: {alpha_n:.8f} e nm^2/V")
print(f"alpha, continuum Kubo: {alpha_inf:.8f} e nm^2/V")
print(f"chi N=20: {chi_n:.5f}, chi continuum: {chi_inf:.5f}")
print(f"electronic relative permittivity, continuum: {1+chi_inf:.4f}")
print(f"mesh error of alpha at N=20: {100*(alpha_n/alpha_inf-1):.3f} percent")
print(f"order of mesh error in b: {order:.3f}")
for n in (10, 20, 40):
    print(f"induced P, N={n}, +field / -field: {polarization(shift[n, 1]):.6f} / "
          f"{polarization(shift[n, -1]):.6f} uC/cm^2")
print(f"linear prediction, N=20: {alpha_n*FIELD/VOLUME*TO_UC_CM2:.6f} uC/cm^2")
print(f"deviation from linear, N=20: {100*(-2*shift[N0, 1]/(alpha_n*FIELD)-1):.4f} percent")
print(f"odd P extrapolated / open chain: {polarization(odd):.6f} / {polarization(odd_open):.6f} uC/cm^2")
print(f"even P extrapolated / open chain: {polarization(even):.4e} / {polarization(even_open):.4e} uC/cm^2")
print(f"strict field limit gap/(e N a), N=20: {10*gap/(N0*A):.2f} MV/cm")
print(f"stability estimate b*gap/e, N=20: {10*b0*gap:.2f} MV/cm")
for n, r in loss.items():
    print(f"minimization from disturbed states fails above, N={n}: {r:.2f} b*gap/e = {10*r*2*np.pi*gap/(n*A):.1f} MV/cm")
print(f"interband tunnelling exponent: {zener_exponent:.1f}, log10 rate per cell (1/s): {log_zener:.1f}")
print(f"electrode barrier {BARRIER} eV, mass {MASS} m_e (rough): exponent {fn_exponent:.1f}")
print(f"log10 electrode tunnelling current (A/cm^2): {log_fn:.1f}")
print(f"Born charge {BORN} e, mode {WAVENUMBER:.0f} 1/cm (rough): lattice chi {chi_lattice:.1f}")
print(f"chi if full Lorentz local field acted: {chi_lorentz:.2f}")
print(f"log10 thermal factor exp(-gap/2kT) at {TEMPERATURE:.0f} K: {log_thermal:.1f}")
print("tests ok")
```

It prints:

```
cell length 0.5 nm, area 0.0625 nm^2, volume 0.03125 nm^3
orbital positions (nm): [0.    0.14  0.25  0.375]
on-site energies (eV): [ 2.7 -2.7  2.7 -2.7]
hoppings (eV): [1.8 2.6 2.2 2.2]
band gap: 5.4585 eV
field: 2.00 MV/cm
k points N: 20, spacing b: 0.6283 1/nm, N*a: 10.0 nm
gradient test, slope numeric / formula: -0.0881171 / -0.0881172 eV
Berry slope numeric / formula: 0.01119691 / 0.01119691 nm
  iteration 0: largest residual 1.43e-02 eV
  iteration 1: largest residual 9.55e-05 eV
  iteration 2: largest residual 2.44e-06 eV
  iteration 3: largest residual 4.90e-08 eV
  iteration 4: largest residual 1.95e-09 eV
  iteration 5: largest residual 5.92e-11 eV
  iteration 6: largest residual 2.93e-12 eV
updates to convergence: 6
centre sum at zero field: 0.5215586 nm
centre sum in field: 0.5212152 nm, shift -0.34339 pm
enthalpy gain over frozen states: 68.673 micro-eV
half alpha field^2: 68.665 micro-eV
alpha, N=20, small field 0.10 MV/cm: 0.00343326 e nm^2/V
alpha, N=20, linear response: 0.00343326 e nm^2/V
alpha, continuum Kubo: 0.00344328 e nm^2/V
chi N=20: 1.98801, chi continuum: 1.99381
electronic relative permittivity, continuum: 2.9938
mesh error of alpha at N=20: -0.291 percent
order of mesh error in b: 1.998
induced P, N=10, +field / -field: 0.349087 / -0.349015 uC/cm^2
induced P, N=20, +field / -field: 0.352109 / -0.352030 uC/cm^2
induced P, N=40, +field / -field: 0.352880 / -0.352800 uC/cm^2
linear prediction, N=20: 0.352044 uC/cm^2
deviation from linear, N=20: 0.0185 percent
odd P extrapolated / open chain: 0.353098 / 0.353098 uC/cm^2
even P extrapolated / open chain: 4.0304e-05 / 4.0304e-05 uC/cm^2
strict field limit gap/(e N a), N=20: 5.46 MV/cm
stability estimate b*gap/e, N=20: 34.30 MV/cm
minimization from disturbed states fails above, N=12: 1.00 b*gap/e = 57.4 MV/cm
minimization from disturbed states fails above, N=24: 1.00 b*gap/e = 28.7 MV/cm
interband tunnelling exponent: 206.3, log10 rate per cell (1/s): -76.2
electrode barrier 2.0 eV, mass 0.2 m_e (rough): exponent 43.2
log10 electrode tunnelling current (A/cm^2): -11.6
Born charge 5.0 e, mode 300 1/cm (rough): lattice chi 16.1
chi if full Lorentz local field acted: 5.94
log10 thermal factor exp(-gap/2kT) at 300 K: -45.8
tests ok
```
